# Defect ionization energy from the half-occupied Kohn–Sham eigenvalue

A point defect is ionized while all nuclei stay where they are. In Kohn–Sham theory the energy required is a difference between two self-consistent total energies. This problem asks how far a single orbital eigenvalue can replace that difference.

Let \(n\) be the occupation of the spin orbital to be emptied, with every other occupation fixed. Let \(E(n)\) be the self-consistent energy for \(0\le n\le1\), and \(\varepsilon(n)\) the eigenvalue of that orbital. Primes denote derivatives with respect to \(n\). The ionization energy is
\[
I=E(0)-E(1).
\]
The removed electron is placed at the zero of energy. If it goes instead to a band edge at \(\varepsilon_c\), then \(\varepsilon_c\) is added to \(I\). Hartree atomic units are used in the derivations and meV in the example.

## (a) How does the energy change with one occupation?

**Question.** Find \(dE/dn_i\), including the response of all orbitals.

**Solution.** For orthonormal orbitals \(\varphi_j\) and density \(\rho=\sum_j n_j|\varphi_j|^2\), the energy is
\[
E=\sum_j n_j\langle\varphi_j|-\tfrac12\nabla^2+v|\varphi_j\rangle+E_H[\rho]+E_{xc}[\rho].
\]
Here \(v\) is the potential of the clamped nuclei, \(E_H\) the Hartree energy and \(E_{xc}\) the exchange-correlation energy. Varying \(\varphi_j^*\) gives \(n_j\hat h\varphi_j\), where
\[
\hat h=-\tfrac12\nabla^2+v+v_H+v_{xc},\qquad v_H=\frac{\delta E_H}{\delta\rho},\quad v_{xc}=\frac{\delta E_{xc}}{\delta\rho}.
\]
For a spin-dependent functional, \(v_{xc}\) is taken for the spin of the orbital.

Orthonormality is imposed with a Hermitian matrix of multipliers \(\lambda_{kj}\), so that \(n_j\hat h\varphi_j=\sum_k\lambda_{kj}\varphi_k\). Projection on \(\varphi_k\) gives \(\lambda_{kj}=n_j\langle\varphi_k|\hat h|\varphi_j\rangle\). Hermiticity then requires
\[
(n_j-n_k)\langle\varphi_k|\hat h|\varphi_j\rangle=0 .
\]
Orbitals with different occupations are therefore not coupled by \(\hat h\). Those with equal occupations can be rotated among themselves, without changing \(\rho\), until \(\hat h\) is diagonal. Hence \(\hat h\varphi_j=\varepsilon_j\varphi_j\).

Now differentiate. At fixed orbitals, the occupation appears explicitly in the one-electron term and through \(\partial\rho/\partial n_i=|\varphi_i|^2\):
\[
\left.\frac{\partial E}{\partial n_i}\right|_{\varphi}
=\langle\varphi_i|-\tfrac12\nabla^2+v|\varphi_i\rangle+\int(v_H+v_{xc})|\varphi_i|^2d^3r=\varepsilon_i .
\]
The orbital response adds
\[
\sum_j n_j\left(\left\langle\frac{d\varphi_j}{dn_i}\middle|\hat h\middle|\varphi_j\right\rangle+\text{c.c.}\right)
=\sum_jn_j\varepsilon_j\frac{d}{dn_i}\langle\varphi_j|\varphi_j\rangle=0,
\]
because each norm stays equal to one. The result is Janak's theorem,
\[
\boxed{\frac{dE}{dn_i}=\varepsilon_i } .
\]
Relaxation has not been neglected. It drops out of the first derivative because the orbitals are stationary, but it does enter the change of \(\varepsilon_i\) with occupation.

The derivation follows one differentiable self-consistent solution. A level crossing can break that path, and a jump to another electronic state does.

## (b) Which single eigenvalue represents the whole removal?

**Question.** Express \(I\) through \(\varepsilon(n)\), expand about the middle of the path, and find the error.

**Solution.** Integrating Janak's theorem gives
\[
I=-\int_0^1\varepsilon(n)\,dn .
\]
Set \(n=\tfrac12+x\), with \(-\tfrac12\le x\le\tfrac12\). Where the Taylor series may be integrated term by term, odd powers of \(x\) vanish by symmetry. The first even moments are
\[
\int_{-1/2}^{1/2}x^2dx=\frac1{12},\qquad
\int_{-1/2}^{1/2}x^4dx=\frac1{80}.
\]
The Taylor factors \(1/2!\) and \(1/4!\) turn these into \(1/24\) and \(1/1920\). Since \(\varepsilon''=E'''\) and \(\varepsilon''''=E^{(5)}\),
\[
\boxed{I=-\varepsilon(\tfrac12)-\frac{E'''(\tfrac12)}{24}-\frac{E^{(5)}(\tfrac12)}{1920}-\cdots } .
\]
The ionization energy is thus approximately, and not in general exactly, minus the half-occupied eigenvalue. The third-derivative term leads when the later terms are small beside it; for the next one this means \(|E^{(5)}|/80\ll|E'''|\).

A statement without an infinite series is also available. Suppose \(E'''\) is continuous on \([0,1]\), with minimum \(m\) and maximum \(M\). Taylor's theorem gives
\[
\varepsilon(\tfrac12+x)=\varepsilon(\tfrac12)+xE''(\tfrac12)+R(x),\qquad
\frac{m x^2}{2}\le R(x)\le\frac{M x^2}{2}.
\]
After integration the linear term vanishes, and the integral of \(R\) lies between \(m/24\) and \(M/24\). By continuity it equals \(E'''(\xi)/24\) for some \(\xi\) in \([0,1]\). Therefore
\[
I+\varepsilon(\tfrac12)=-\frac{E'''(\xi)}{24}.
\]

If \(E\) is quadratic in \(n\), the midpoint rule is exact. If \(E\) is linear, \(\varepsilon\) is constant and any occupation gives the same answer.

The energy and the eigenvalue must share one zero. In a charged periodic supercell this requires aligned potentials and a neutralizing background treated consistently in both. The rule then approximates the supercell's own energy difference, which still contains a finite-size error.

## (c) Why the middle, and not an end?

**Question.** Find the errors of the full-orbital and empty-orbital eigenvalues, and of their mean. How does the midpoint error depend on the amount of charge removed?

**Solution.** Through the third derivative of \(E\), with derivatives taken at \(n=\tfrac12\),
\[
\varepsilon(1)=\varepsilon(\tfrac12)+\frac{E''}{2}+\frac{E'''}{8},\qquad
\varepsilon(0)=\varepsilon(\tfrac12)-\frac{E''}{2}+\frac{E'''}{8}.
\]
Adding \(I=-\varepsilon(\tfrac12)-E'''/24\) and using \(\tfrac18-\tfrac1{24}=\tfrac1{12}\),
\[
I+\varepsilon(1)\approx\frac{E''}{2}+\frac{E'''}{12},\qquad
I+\varepsilon(0)\approx-\frac{E''}{2}+\frac{E'''}{12}.
\]
Either end point carries an error from the curvature \(E''\). Their mean cancels it and leaves \(+E'''/12\), which is twice the leading midpoint error with the opposite sign.

For a charge \(q\) removed symmetrically about the midpoint, the integration limits become \(\pm q/2\). The second moment is \(q^3/12\), so
\[
E\!\left(\tfrac{1-q}{2}\right)-E\!\left(\tfrac{1+q}{2}\right)+q\,\varepsilon(\tfrac12)\approx-\frac{q^3E'''}{24}.
\]
Halving the charge should divide the error by about eight.

## (d) What does the third derivative contain?

**Question.** Separate the frozen-orbital contribution from relaxation, and find \(E'''\) for a hydrogenic trial orbital with Hartree repulsion.

**Solution.** Let \(F(n)\) be the energy computed with the orbitals frozen at their \(n=\tfrac12\) form. If the self-consistent solution minimizes the energy, \(F(n)\ge E(n)\). The two curves touch at \(n=\tfrac12\) with equal slopes, so \(F''(\tfrac12)\ge E''(\tfrac12)\): relaxation lowers the curvature.

With frozen orbitals the density is linear in \(n\), so the one-electron energy is linear and the Hartree energy quadratic. The frozen third derivative thus comes entirely from \(E_{xc}\). Relaxation supplies the rest of \(E'''\).

The relaxation part can be seen in a small model. Put \(f=1+n\) electrons into \(\varphi=\sqrt{z^3/\pi}\,e^{-zr}\) around a charge \(Z\). Each electron has kinetic energy \(z^2/2\) and attraction \(-Zz\). For \(z=1\), the charge inside radius \(r\) is \(1-e^{-2r}(1+2r+2r^2)\), and the self-repulsion integral of the unit cloud is
\[
J=8\int_0^\infty re^{-2r}\left[1-e^{-2r}(1+2r+2r^2)\right]dr .
\]
The prefactor contains \(4\pi r^2/(\pi r)=4r\), doubled because either member of a pair may be the outer one. Using \(\int_0^\infty r^ke^{-br}dr=k!/b^{k+1}\),
\[
J=2-8\left(\frac1{16}+\frac1{16}+\frac3{64}\right)=\frac58 .
\]
Coulomb energies scale as \(z\), so the Hartree energy is \(\tfrac12f^2\cdot\tfrac58z\), and
\[
E(f,z)=f\left(\frac{z^2}{2}-Zz\right)+\frac5{16}f^2z .
\]
Setting \(\partial E/\partial z=f(z-Z+5f/16)=0\) gives \(z=Z-5f/16\). The orbital contracts when charge is removed. Substituting \(Z-5f/16=z\) in the energy,
\[
E(f)=-\frac f2\left(Z-\frac{5f}{16}\right)^2
=-\frac12\left(Z^2f-\frac58Zf^2+\frac{25}{256}f^3\right),
\qquad E'''=-\frac{75}{256}.
\]
Here the frozen energy is quadratic, so all of \(E'''\) comes from relaxation. Since \(E\) is cubic, the midpoint rule with its \(1/24\) correction is exact in this model.

## (e) How large is the error for a double donor in GaN?

**Question.** A hydrogenic donor of core charge 2 binds two electrons and loses one. Take effective mass 0.20 electron masses and relative permittivity 5.3, both rough values for GaN. Compare the energy difference with the half-occupied eigenvalue.

**Solution.** The ions are clamped at the positions of the perfect host lattice. Only electrons then screen, and the high-frequency permittivity applies to the core attraction as well as to the repulsion. A lattice already relaxed around the neutral donor would add a fixed repulsive potential and lower the vertical ionization energy; that potential is not included here. With a classical lattice polarization relaxed around the neutral donor and the same functional, the vertical energy found below would fall from about 178 to about 102 meV. The conduction-band edge is the zero of energy. Mass and permittivity rescale the units to
\[
\frac{27.2114\times0.20}{5.3^2}\ \text{eV}=193.7\ \text{meV},\qquad
\frac{0.052918\times5.3}{0.20}\ \text{nm}=1.402\ \text{nm}.
\]
In these units the donor is a free helium atom.

The functional is spin-unpolarized local exchange, without correlation. Both spin orbitals then share one spatial orbital, with occupations \(1\) and \(n\), and \(\rho=(1+n)|\varphi|^2\). The self-consistent energies give
\[
I=-350.038-(-527.689)=177.651\ \text{meV}=0.1777\ \text{eV}.
\]
The total energies carry a basis error of about 0.001 meV, which leaves \(I\) unchanged to the digits shown. The half-occupied eigenvalue gives \(-\varepsilon(\tfrac12)=175.915\) meV. The error is 1.736 meV, or 1.0% of \(I\).

The derivatives at the midpoint are \(E'''=-42.006\) meV and \(E^{(5)}=25.982\) meV, the latter uncertain by about 0.05 meV from the numerical differentiation. They predict
\[
-\frac{E'''}{24}=1.750\ \text{meV},\qquad
-\frac{E^{(5)}}{1920}=-0.014\ \text{meV}.
\]
Before rounding, their sum is 1.7367 meV, against the actual 1.7361 meV. Across the path \(-E'''/24\) ranges from 1.014 to 2.166 meV, and the actual error lies inside this interval, as the mean-value form requires.

The full orbital gives \(-\varepsilon(1)=100.2\) meV and the empty one \(-\varepsilon(0)=262.0\) meV. Their large, opposite errors reflect \(E''/2=81.5\) meV. Their mean has an error of \(-3.44\) meV, close to \(E'''/12=-3.50\) meV. Halving the removed charge reduces the midpoint error by a factor of 7.95, near the leading-order value 8.

Freezing the orbitals raises \(E''\) from 162.9 to 185.8 meV. It also changes \(E'''\) from \(-42.0\) to \(+10.8\) meV. The positive value follows from exchange: at fixed \(\varphi\) it is \(-C(1+n)^{4/3}\) with \(C>0\), whose third derivative is \(+\tfrac{8}{27}C(1+n)^{-5/3}\). Relaxation contributes the difference, \(-52.8\) meV, and determines the sign of the total. The hydrogenic Hartree model gives \(-\tfrac{75}{256}\times193.744=-56.8\) meV, the same sign and order of magnitude. The closer agreement is partly accidental: a fully relaxed Hartree-only orbital gives \(-70.4\) meV, and the same trial orbital with local exchange included gives a relaxation part of \(-44.2\) meV.

## (f) What happens when a whole spin channel is emptied?

**Question.** Repeat the calculation with spin-polarized local exchange. Is the third derivative still a good measure of the error?

**Solution.** The exchange energy is now
\[
E_x=-\frac34\left(\frac6\pi\right)^{1/3}\sum_\sigma\int\rho_\sigma^{4/3}d^3r .
\]
The emptied channel has density \(n|\varphi|^2\), so at fixed orbital it contributes \(-Kn^{4/3}\), with \(K>0\). Its part of the eigenvalue is \(-\tfrac43Kn^{1/3}\), and its part of \(E'''\) is \(\tfrac8{27}Kn^{-5/3}\). The latter diverges at \(n=0\), so the continuity assumed in part (b) is lost.

For this term alone, complete removal costs \(K\), while the midpoint rule gives \(\tfrac43K\,2^{-1/3}=1.058K\). The error is \(-0.058K\). The third-derivative estimate is
\[
-\frac1{24}\cdot\frac8{27}\,2^{5/3}K=-0.039K,
\]
about two thirds of the error.

In the self-consistent donor, \(\varepsilon(n)-\varepsilon(0)\) grows by a factor 2.0003 when \(n\) rises from \(10^{-9}\) to \(8\times10^{-9}\). This matches the cube-root law, which predicts 2 as \(n\to0\). The spin-polarized results are \(I=157.1\) meV and \(-\varepsilon(\tfrac12)=160.9\) meV. The error is \(-3.79\) meV, 2.4% of \(I\) in magnitude, but \(-E'''(\tfrac12)/24\) gives only \(-2.03\) meV. The half-occupied eigenvalue remains a useful estimate here; its leading error formula does not.

A host density \(\rho_0\) in the same spin channel changes the integrand to \((\rho_0+n|\varphi|^2)^{4/3}\). At fixed orbitals this is smooth at \(n=0\) if \(\rho_0>0\) and \(|\varphi|^2/\rho_0\) is bounded. The \(n^{-5/3}\) singularity above belongs to a channel that becomes completely empty. A weaker one can remain if the host density decays much faster than \(|\varphi|^2\). At \(n=0\) the third derivative contains \(\int|\varphi|^6\rho_0^{-5/3}d^3r\). For tails \(|\varphi|^2\sim e^{-br}\) and \(\rho_0\sim e^{-ar}\), this integral diverges when \(a\ge9b/5\).

## (g) What does the number mean for a real defect?

**Question.** Compare the midpoint error with the errors of the functional and the donor model.

**Solution.** Full configuration interaction for the same scaled two-electron problem, in the finite cc-pVQZ basis, gives \(I=174.9\) meV. This reference is not fully converged: cc-pV5Z gives 175.0 meV and the exact helium energy 175.1 meV, so the offsets quoted from it are uncertain by about 0.2 meV. The unpolarized functional is 2.8 meV higher. This closeness does not establish its accuracy: allowing spin polarization leaves the closed-shell two-electron energy unchanged, lowers the one-electron energy, and moves \(I\) down by 20.5 meV, past the reference to 17.7 meV below it. The midpoint rule approximates the functional's own energy difference, so it offers no systematic repair of such errors. In both calculations \(-\varepsilon(\tfrac12)\) happens to lie nearer the reference than \(I\) does, through a partial cancellation of two unrelated errors.

A chemical counterpart of the model is a group-V atom on a gallium site, which has two more valence electrons than gallium. Implantation and annealing could produce such a site, but the model does not predict its actual level. The short-range potential of a real impurity is missing. Adding an attractive well of rough radius 0.195 nm, with everything else fixed, raises \(I\) to 187.6 meV for a depth of 1 eV and to 217.3 meV for 3 eV. These wells are narrow for effective-mass theory, so the shifts are indicative. The midpoint errors are 1.86 and 2.19 meV, against leading estimates of 1.87 and 2.21 meV; the rule survives this change of potential.

Lattice response can change the energy by more than either of these two wells. Replacing 5.3 by the rough static permittivity 9.5 multiplies the energy by \((5.3/9.5)^2\), giving 55.3 meV. This scales every interaction, exchange included, by the static value. It indicates the order of magnitude of the effect, but it is neither a fixed-geometry ionization nor the energy of a relaxed lattice. A classical polarization relaxed around the net charge of each state screens the core and Hartree terms and leaves exchange at its high-frequency value; it gives about 79 meV. The change shows why a vertical energy should not be used as a thermal activation energy without a relaxation calculation.

Other limits also matter. The kinetic energy per electron is 0.078 of the rough 3.4 eV gap. This average understates band nonparabolicity, whose leading correction depends on the mean square of the kinetic energy and so gives extra weight to fast motion near the core. For a hydrogenic orbital the mean square is five times the square of the mean. For the self-consistent orbital the ratio is 6.9, and the mean square divided by the gap is about 0.14 eV per electron. This leading term overstates the correction, because near the core the kinetic energy \(T\) is not small beside the gap \(E_g\). The full two-band dispersion \(E(1+E/E_g)=T\), evaluated with the parabolic orbitals, lowers the energy by about 45 meV per electron in the neutral donor and 64 meV in the ion, and so raises \(I\) by about 26 meV to first order. This is far larger than the midpoint error, so the energies above are results of the parabolic model and not predictions for GaN. The thermal energy at 300 K is 25.9 meV, well below the vertical \(I\) but about half the statically screened value. At an implanted donor density of \(10^{19}\ \text{cm}^{-3}\), the volume per donor is that of a cube of side 4.6 nm, while twice the mean orbital radius is 2.7 nm. For randomly placed donors the mean distance to the nearest neighbour is only 0.55 of that side, about 2.6 nm. Treating the donor as isolated is then doubtful. The numerical output lists the remaining values.

## Values computed for the example and the checks

```
Effective mass / electron mass (rough): 0.20
High-frequency relative permittivity (rough): 5.3
Static relative permittivity (rough): 9.5
Donor core charge: 2 e
Effective hartree: 193.744 meV
Effective bohr: 1.4023 nm
E(1), two electrons: -527.689 meV
E(0), one electron: -350.038 meV
I from total energies: 177.651 meV
I from total energies, converted: 0.17765 eV
-eps(1/2): 175.915 meV
-eps(1), full orbital: 100.160 meV
-eps(0), empty orbital: 262.028 meV
E''(1/2), relaxed: 162.900 meV
E''(1/2), frozen orbitals: 185.767 meV
E'''(1/2), relaxed: -42.006 meV
E'''(1/2), frozen orbitals: 10.823 meV
E'''(1/2), hydrogenic Hartree trial: -56.761 meV
E'''''(1/2), relaxed: 25.982 meV
Actual error I + eps(1/2): 1.7361 meV
Leading term -E'''(1/2)/24: 1.7502 meV
Next term -E'''''(1/2)/1920: -0.0135 meV
Smallest -E'''/24 on [0,1]: 1.0142 meV
Largest -E'''/24 on [0,1]: 2.1661 meV
Error of mean end-point eigenvalue: -3.4424 meV
Error ratio, whole / half charge removed: 7.951
Spin-polarized: I: 157.137 meV
Spin-polarized: -eps(1/2): 160.931 meV
Spin-polarized: actual error: -3.7939 meV
Spin-polarized: leading term: -2.0327 meV
Spin-polarized: eps shift ratio, n = 8e-9 / 1e-9: 2.0003
PySCF minus own E(1): 0.00000 meV
I, full CI in cc-pVQZ: 174.874 meV
I with static permittivity: 55.293 meV
Short-range well radius (rough): 0.195 nm
Well 1 eV deep: I: 187.596 meV
Well 1 eV deep: actual error: 1.8564 meV
Well 1 eV deep: leading term: 1.8716 meV
Well 3 eV deep: I: 217.323 meV
Well 3 eV deep: actual error: 2.1934 meV
Well 3 eV deep: leading term: 2.2119 meV
Kinetic energy per electron at n = 1: 263.84 meV
Band gap (rough): 3.4 eV
Kinetic energy / band gap: 0.078
Temperature: 300 K
Thermal energy: 25.85 meV
Mean orbital radius at n = 1: 1.363 nm
Implanted donor density: 1.0e+19 cm^-3
Donor spacing, density^(-1/3): 4.642 nm
```
